# Choosing the stacking sequence in few-layer graphene calculations: a numerical check

```python
"""Polytypes of N-layer graphene without twist or AA contacts.

Result under test: two stacks are related by a rigid motion exactly when their
words of h (hexagonal) and c (cubic) interior layers are equal or reversed, so
    P(N) = (2**(N-2) + 2**ceil((N-2)/2)) / 2,   P(4) = 3,   P(5) = 6.
A stack is a tuple of hexagon-centre positions 0, 1, 2 (letters A, B, C).
A layer with centre s has atoms at lateral sites s+1 and s+2 (mod 3), where
site j lies at j*(a1+a2)/3 and a1, a2 are lattice vectors at 60 degrees.
Electronic check: in-plane hopping G0 and vertical hopping G1; at the K point
h layers continue vertical atom chains and c layers cut them; near K the low
bands go as q**J, J being Jordan block sizes of the directed path of layers.
"""
from itertools import product, combinations
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

A_LAT, SPACING = 0.246, 0.335          # nm, rough graphite values
G0, G1 = 3.0, 0.40                     # eV, rough graphite values
SMALL = dict(g3=0.30, g4=0.15, g2=-0.02, g5=0.04, delta=0.02)  # eV, rough
Q_EX = 0.3                             # 1/nm, distance from K in the example
FIELD_STEP = 0.02                      # eV per layer, perpendicular field


# ---------- enumeration by words ----------
def word_of(stack):
    return "".join("h" if stack[i - 1] == stack[i + 1] else "c"
                   for i in range(1, len(stack) - 1))


def canonical(word):
    return min(word, word[::-1])


def polytypes(n_layers):
    words = ("".join(w) for w in product("ch", repeat=n_layers - 2))
    return sorted({canonical(w) for w in words})


def stack_from(word):
    stack, step = [0, 1], 1
    for label in word:
        step = step if label == "c" else -step
        stack.append((stack[-1] + step) % 3)
    return tuple(stack)


# ---------- classification by moving atoms ----------
METRIC = np.array([[2, 1], [1, 2]])
POINT_OPS = []
for entries in product((-1, 0, 1), repeat=4):
    W = np.array(entries).reshape(2, 2)
    if np.array_equal(W.T @ METRIC @ W, METRIC):
        POINT_OPS.append((entries, entries[0] * entries[3]
                          - entries[1] * entries[2]))
assert len(POINT_OPS) == 12


def atoms_in_thirds(stack):
    return frozenset(((s + u) % 3, (s + u) % 3, z)
                     for z, s in enumerate(stack) for u in (1, 2))


def orbits(n_layers, turn_over=True, proper_only=False):
    """Sets of stacks joined by isometries acting on atom coordinates."""
    known = {}
    for stack in product(range(3), repeat=n_layers):
        if all(x != y for x, y in zip(stack, stack[1:])):
            known[atoms_in_thirds(stack)] = stack
    total, left, found = len(known), set(known), []
    while left:
        seed = next(iter(left))
        orbit = set()
        for (w, det), flip in product(POINT_OPS, (1, -1)):
            if flip == -1 and not turn_over:
                continue
            if proper_only and det * flip != 1:
                continue
            for tx, ty in product(range(3), repeat=2):
                image = frozenset(
                    ((w[0] * x + w[1] * y + tx) % 3,
                     (w[2] * x + w[3] * y + ty) % 3,
                     z if flip == 1 else n_layers - 1 - z)
                    for x, y, z in seed)
                if image in known:
                    orbit.add(image)
        left -= orbit
        found.append(frozenset(known[s] for s in orbit))
    return total, set(found)


def count_formula(n_layers):
    n = n_layers - 2
    return (2 ** n + 2 ** ((n + 1) // 2)) // 2


print("Counts: N, sequences, h/c words, palindromes, polytypes")
weights = {}
for n in range(3, 9):
    total, classes = orbits(n)
    by_word = {}
    for stack in product(range(3), repeat=n):
        if all(x != y for x, y in zip(stack, stack[1:])):
            by_word.setdefault(canonical(word_of(stack)), set()).add(stack)
    assert classes == {frozenset(v) for v in by_word.values()}
    assert len(classes) == count_formula(n) == len(polytypes(n))
    assert total == 3 * 2 ** (n - 1)
    assert orbits(n, proper_only=True)[1] == classes      # no chiral stacks
    one_sided = orbits(n, turn_over=False)[1]
    assert len(one_sided) == 2 ** (n - 2)
    for orbit in classes:
        word = canonical(word_of(next(iter(orbit))))
        weights[word] = len(orbit) / total
        expected = (1 if word == word[::-1] else 2) / 2 ** (n - 2)
        assert abs(weights[word] - expected) < 1e-12
    mirror_words = sum(w == w[::-1] for w in polytypes(n))
    print(f"  {n}  {total:4d}  {len(one_sided):3d}  {mirror_words:2d}"
          f"  {len(classes):3d}")
for n in range(9, 15):
    assert len(polytypes(n)) == count_formula(n)
for n in (4, 5):
    for w in polytypes(n):
        assert word_of(stack_from(w)) == w

# ---------- tight binding from atomic positions ----------
A1 = A_LAT * np.array([1.0, 0.0])
A2 = A_LAT * np.array([0.5, np.sqrt(3) / 2])
K_POINT = np.array([4 * np.pi / (3 * A_LAT), 0.0])
BOND = A_LAT / np.sqrt(3)
HBAR_V = np.sqrt(3) / 2 * A_LAT * G0   # eV nm
VECTORS = {}
for p, q in product(range(3), repeat=2):
    shifts = [(q - p) * (A1 + A2) / 3 + i * A1 + j * A2
              for i in range(-3, 4) for j in range(-3, 4)]
    VECTORS[p, q] = np.array([r for r in shifts
                              if abs(np.hypot(*r) - BOND) < 1e-6])
    assert len(VECTORS[p, q]) == (0 if p == q else 3)


def energies(stack, dk, g3=0, g4=0, g2=0, g5=0, delta=0, step=0):
    """Band energies (eV) at K + dk; step is the potential per layer."""
    n = len(stack)
    kvec = K_POINT + np.asarray(dk)
    near = {pq: np.exp(1j * v @ kvec).sum() if len(v) else 0
            for pq, v in VECTORS.items()}
    atoms = [(z, (s + u) % 3) for z, s in enumerate(stack) for u in (1, 2)]
    H = np.zeros((2 * n, 2 * n), complex)
    for i, (l, p) in enumerate(atoms):
        for j, (m, q) in enumerate(atoms):
            if l == m and p != q:
                H[i, j] = -G0 * near[p, q]
            elif l == m:
                covered = any(0 <= z < n and stack[z] != p
                              for z in (l - 1, l + 1))
                H[i, j] = step * (l - (n - 1) / 2) + delta * covered
            elif abs(l - m) == 1 and p == q:
                H[i, j] = G1
            elif abs(l - m) == 1:
                shared = (-stack[l] - stack[m]) % 3
                H[i, j] = (g4 if shared in (p, q) else -g3) * near[p, q]
            elif abs(l - m) == 2 and p == q:
                hollow = stack[(l + m) // 2] == p
                H[i, j] = (g2 if hollow else g5) / 2
    assert np.allclose(H, H.conj().T, atol=1e-12)
    return np.linalg.eigvalsh(H)


def chain_energies(word):
    """K-point energies from vertical chains cut at each c layer."""
    levels = []
    for run in word.split("c"):
        m = len(run) + 2
        levels += [2 * G1 * np.cos(np.pi * j / (m + 1))
                   for j in range(1, m + 1)]
    levels += [0.0] * (2 * (len(word) + 2) - len(levels))
    return np.sort(levels)


def jordan_sizes(stack):
    n = len(stack)
    M = np.zeros((n, n))
    for i in range(n - 1):
        if (stack[i + 1] - stack[i]) % 3 == 1:
            M[i + 1, i] = 1
        else:
            M[i, i + 1] = 1
    ranks = [np.linalg.matrix_rank(np.linalg.matrix_power(M, p))
             for p in range(n + 2)]
    at_least = [ranks[p - 1] - ranks[p] for p in range(1, n + 2)]
    sizes = []
    for p in range(1, n + 1):
        sizes += [p] * int(at_least[p - 1] - at_least[p])
    return sorted(sizes, reverse=True)


def slopes(stack, q, count):
    n = len(stack)
    low = energies(stack, (q, 0))[n:n + count]
    high = energies(stack, (2 * q, 0))[n:n + count]
    return np.log2(high / low)


print(f"Hoppings G0, G1: {G0:.2f}, {G1:.2f} eV; a = {A_LAT} nm;"
      f" spacing = {SPACING} nm")
print(f"Cone slope hbar*v: {HBAR_V:.4f} eV nm")
cone = energies((0,), (Q_EX, 0))[1]
print(f"Monolayer energy at q = {Q_EX} 1/nm: lattice {1e3*cone:.2f} meV,"
      f" linear cone {1e3*HBAR_V*Q_EX:.2f} meV")
print("Polytype: word, letters, weight %, exponents J,"
      " positive K energies (eV), lowest conduction energy at q (meV)")
q_small = 0.02 * G1 / HBAR_V
wide, narrow = 0.0, 0.0
signature = {}
for n in (4, 5):
    for word in polytypes(n):
        stack = stack_from(word)
        at_k = energies(stack, (0, 0))
        assert np.allclose(at_k, chain_energies(word), atol=1e-9)
        sizes = jordan_sizes(stack)
        assert sum(sizes) == n
        assert int(np.sum(np.abs(at_k) < 1e-9)) == 2 * len(sizes)
        dev1 = np.max(np.abs(slopes(stack, q_small, len(sizes)) - sizes))
        dev2 = np.max(np.abs(slopes(stack, q_small / 2, len(sizes)) - sizes))
        assert dev1 < 0.05 and dev2 < 0.05
        wide, narrow = max(wide, dev1), max(narrow, dev2)
        bands = energies(stack, (Q_EX, 0))
        assert np.allclose(bands, -bands[::-1], atol=1e-10)
        assert abs(np.prod(bands[n:]) / cone ** n - 1) < 1e-8
        positive = [f"{x:.3f}" for x in at_k if x > 1e-9]
        signature[word] = (tuple(sizes), tuple(positive))
        letters = "".join("ABC"[s] for s in stack)
        print(f"  {word:3s} {letters:5s} {100*weights[word]:4.1f}"
              f"  J={'+'.join(map(str, sizes))}  K: {' '.join(positive)}"
              f"  E: {1e3*bands[n]:.2f}")
assert narrow < wide
assert len(set(signature.values())) == len(signature)
print(f"Largest exponent error: {wide:.4f} (window from {q_small:.4f} 1/nm),"
      f" {narrow:.4f} (half window)")


# ---------- can the spectra tell the polytypes apart? ----------
def separation(w1, w2, q, **extra):
    return np.max(np.abs(energies(stack_from(w1), (q, 0), **extra)
                         - energies(stack_from(w2), (q, 0), **extra)))


for n in (4, 5):
    pairs = list(combinations(polytypes(n), 2))
    plain = min((separation(*p, Q_EX), p) for p in pairs)
    full = min((separation(*p, Q_EX, **SMALL), p) for p in pairs)
    assert plain[0] > 1e-3 and full[0] > 1e-3
    print(f"N={n} closest spectra at q: {'/'.join(plain[1])}"
          f" {1e3*plain[0]:.1f} meV; with small terms"
          f" {'/'.join(full[1])} {1e3*full[0]:.1f} meV")
assert separation("cch", "chc", 0.0) < 1e-9
assert separation("cch", "chc", Q_EX) > 1e-3
print(f"cch/chc largest level difference: at K"
      f" {1e3*separation('cch', 'chc', 0.0):.3f} meV, at q"
      f" {1e3*separation('cch', 'chc', Q_EX):.1f} meV, at K with small terms"
      f" {1e3*separation('cch', 'chc', 0.0, **SMALL):.1f} meV")

# ---------- sizes of neglected effects ----------
groups = {"skew g3": ("g3",), "skew g4": ("g4",),
          "second-layer g2,g5": ("g2", "g5"), "site offset": ("delta",),
          "all together": tuple(SMALL)}
print("Neglected terms (eV): " + ", ".join(f"{a}={b}" for a, b in
                                           SMALL.items()))
directions = [(Q_EX * np.cos(t), Q_EX * np.sin(t))
              for t in np.arange(12) * np.pi / 6]
for label, names in groups.items():
    extra = {name: SMALL[name] for name in names}
    shift = max(np.max(np.abs(energies(stack_from(w), d, **extra)
                              - energies(stack_from(w), d)))
                for w in polytypes(5) for d in directions)
    print(f"  largest pentalayer level shift at q, {label}:"
          f" {1e3*shift:.1f} meV")
print(f"Thermal energy at 300 K: {1e3*k_boltzmann*300/e_charge:.2f} meV")

# A perpendicular field separates a word from its reverse, except palindromes.
print(f"Field test: {1e3*FIELD_STEP:.0f} meV per layer ="
      f" {FIELD_STEP/SPACING:.3f} V/nm inside the stack")
for n in (4, 5):
    for word in polytypes(n):
        stack = stack_from(word)
        up = energies(stack, (Q_EX, 0), step=FIELD_STEP)
        down = energies(stack, (Q_EX, 0), step=-FIELD_STEP)
        turned = energies(stack[::-1], (Q_EX, 0), step=FIELD_STEP)
        assert np.allclose(turned, down, atol=1e-9)
        change = np.max(np.abs(up - down))
        if word == word[::-1]:
            assert change < 1e-9
        else:
            assert change > 1e-3
            print(f"  {word}: largest level change on field reversal"
                  f" {1e3*change:.1f} meV")

print("PASS")
```

It prints:

```
Counts: N, sequences, h/c words, palindromes, polytypes
  3    12    2   2    2
  4    24    4   2    3
  5    48    8   4    6
  6    96   16   4   10
  7   192   32   8   20
  8   384   64   8   36
Hoppings G0, G1: 3.00, 0.40 eV; a = 0.246 nm; spacing = 0.335 nm
Cone slope hbar*v: 0.6391 eV nm
Monolayer energy at q = 0.3 1/nm: lattice 189.65 meV, linear cone 191.74 meV
Polytype: word, letters, weight %, exponents J, positive K energies (eV), lowest conduction energy at q (meV)
  cc  ABCA  25.0  J=4  K: 0.400 0.400 0.400  E: 15.79
  ch  ABCB  50.0  J=3+1  K: 0.400 0.566  E: 32.02
  hh  ABAB  25.0  J=2+2  K: 0.247 0.647  E: 51.48
  ccc ABCAB 12.5  J=5  K: 0.400 0.400 0.400 0.400  E: 7.45
  cch ABCAC 25.0  J=4+1  K: 0.400 0.400 0.566  E: 15.60
  chc ABCBA 12.5  J=3+2  K: 0.400 0.400 0.566  E: 25.43
  chh ABCBC 25.0  J=3+2  K: 0.247 0.400 0.647  E: 31.75
  hch ABACA 12.5  J=3+1+1  K: 0.566 0.566  E: 30.58
  hhh ABABA 12.5  J=2+2+1  K: 0.400 0.693  E: 48.52
Largest exponent error: 0.0058 (window from 0.0125 1/nm), 0.0020 (half window)
N=4 closest spectra at q: ch/hh 98.0 meV; with small terms ch/hh 113.0 meV
N=5 closest spectra at q: cch/chc 56.8 meV; with small terms cch/chc 69.4 meV
cch/chc largest level difference: at K 0.000 meV, at q 56.8 meV, at K with small terms 7.1 meV
Neglected terms (eV): g3=0.3, g4=0.15, g2=-0.02, g5=0.04, delta=0.02
  largest pentalayer level shift at q, skew g3: 31.5 meV
  largest pentalayer level shift at q, skew g4: 16.4 meV
  largest pentalayer level shift at q, second-layer g2,g5: 21.3 meV
  largest pentalayer level shift at q, site offset: 19.7 meV
  largest pentalayer level shift at q, all together: 40.5 meV
Thermal energy at 300 K: 25.85 meV
Field test: 20 meV per layer = 0.060 V/nm inside the stack
  ch: largest level change on field reversal 30.7 meV
  cch: largest level change on field reversal 52.4 meV
  chh: largest level change on field reversal 43.1 meV
PASS
```
